# Conductance Peak of a Single Surface-State Level at a Semiconductor Electrode: verification in Python

```python
"""Conductance peak of one surface-state level at an n-type electrode.

Result under test: after removal of the series resistance Rs and the
Helmholtz capacitance CH, the admittance per area is
    Yp = i w Csc + i w Css/(1 + i w tau),
    Css = q N f0 (1-f0)/VT,   tau = 1/(c (ns + n1)),
so Gp/w peaks at w = 1/tau with height Css/2. Over several biases
    Css/tau = (q N e/VT) (1 - e tau)
yields the density N and the emission rate e = c n1.

Symbols: VT thermal voltage, N states per area, f0 occupation, c capture
coefficient, ns surface electron density, n1 value of ns at half filling,
psi band bending (positive in depletion), Csc space-charge capacitance.
Units inside the program: cm, s, V, C, F, ohm.
The reference side is a nonlinear model of the whole cell, linearized
numerically or integrated in time.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

q = const.e
T = 300.0
VT = const.k * T / q
eps = 11.7 * const.epsilon_0 / 100.0      # F/cm
ND = 1e16                                 # donors, cm^-3
Nc = 2.8e19                               # band density of states, cm^-3
depth = 0.35                              # Ec - Et, eV
N = 1e11                                  # surface states, cm^-2
c = 1e-9                                  # capture coefficient, cm^3/s
CH = 10e-6                                # F/cm^2
Rs = 5.0                                  # ohm cm^2
mobility = 1000.0                         # cm^2/(V s)
ni = 1e10                                 # intrinsic density, cm^-3
n1 = Nc * np.exp(-depth / VT)
qN = q * N


# ---------- nonlinear cell model: the reference side ----------
def flow(y, u, loss=0.0):
    """y = (Helmholtz charge/qN, occupation); returns current and dy/dt."""
    charge, f = y
    depletion_charge = qN * (f - charge)
    psi = VT + depletion_charge**2 / (2 * q * eps * ND)
    ns = ND * np.exp(-psi / VT)
    current = (u - qN * charge / CH + psi) / Rs
    return np.array([current, current / qN - loss * f,
                     c * ns * (1 - f) - c * n1 * f - loss * f])


def steady(psi, loss=0.0):
    ns = ND * np.exp(-psi / VT)
    f = c * ns / (c * (ns + n1) + loss)
    charge = f - np.sqrt(2 * q * eps * ND * (psi - VT)) / qN
    u = qN * charge / CH - psi + Rs * qN * loss * f
    return np.array([charge, f]), u


def cell_admittance(psi, loss=0.0):
    """Admittance function from a finite-difference linearization."""
    y0, u0 = steady(psi, loss)
    z0 = np.append(y0, u0)
    h = 1e-5
    M = np.zeros((3, 3))
    for k in range(3):
        dz = np.zeros(3)
        dz[k] = h
        up, dn = z0 + dz, z0 - dz
        M[:, k] = (flow(up[:2], up[2], loss)
                   - flow(dn[:2], dn[2], loss)) / (2 * h)

    def Y(w):
        x = np.linalg.solve(1j * w * np.eye(2) - M[1:, :2], M[1:, 2])
        return M[0, :2] @ x + M[0, 2]
    return Y


def strip(Ym, w, remove_helmholtz=True):
    Z = 1 / Ym - Rs
    if remove_helmholtz:
        Z = Z - 1 / (1j * w * CH)
    return 1 / Z


def find_peak(loss_function, lo=1e3, hi=1e7):
    """Angular frequency and height of the maximum of G/w."""
    r = minimize_scalar(lambda s: -loss_function(np.exp(s)) * 1e6,
                        bounds=(np.log(lo), np.log(hi)),
                        method="bounded", options={"xatol": 1e-8})
    return np.exp(r.x), -r.fun / 1e6


def corrected_loss(psi):
    Y = cell_admittance(psi)
    return lambda w: strip(Y(w), w).real / w


def driven_admittance(psi, w, amplitude):
    """Fundamental of the current under a sinusoidal cell voltage."""
    y0, u0 = steady(psi)
    period = 2 * np.pi / w
    start = np.ceil(25 * level(psi)[2] / period) * period
    t = start + period * np.arange(256) / 256

    def rhs(time, y):
        return flow(y, u0 + amplitude * np.cos(w * time))[1:]
    s = solve_ivp(rhs, (0, t[-1]), y0, t_eval=t, method="LSODA",
                  rtol=1e-9, atol=1e-12, max_step=period / 20)
    assert s.success
    i = np.array([flow(s.y[:, k], u0 + amplitude * np.cos(w * t[k]))[0]
                  for k in range(len(t))])
    return 2 * np.mean(i * np.exp(-1j * w * t)) / amplitude


# ---------- derived formulas ----------
def level(psi):
    ns = ND * np.exp(-psi / VT)
    f0 = ns / (ns + n1)
    return f0, qN * f0 * (1 - f0) / VT, 1 / (c * (ns + n1))


def depletion_capacitance(psi):
    return np.sqrt(q * eps * ND / (2 * (psi - VT)))


# ---------- spectra at three biases ----------
biases = np.array([0.12, 0.15, 0.18])
rows = []
for psi in biases:
    f0, Css, tau = level(psi)
    Csc = depletion_capacitance(psi)
    loss = corrected_loss(psi)
    wp, height = find_peak(loss)
    assert abs(wp * tau - 1) < 1e-3
    assert abs(2 * height / Css - 1) < 1e-4
    low = brentq(lambda w: loss(w) - height / 2, wp / 30, wp)
    high = brentq(lambda w: loss(w) - height / 2, wp, wp * 30)
    assert abs(high / low / (2 + np.sqrt(3))**2 - 1) < 1e-3
    Y = cell_admittance(psi)
    for x in (0.1, 1.0, 10.0):
        w = x / tau
        Yp = strip(Y(w), w)
        assert abs(Yp.imag / w / (Csc + Css / (1 + x * x)) - 1) < 1e-4
        assert abs(Yp.real / (Css / tau * x * x / (1 + x * x)) - 1) < 1e-3
    # peak when the Helmholtz layer is left in
    total = CH + Csc + Css
    wa, ha = find_peak(lambda w: strip(Y(w), w, False).real / w)
    tau_app = tau * (CH + Csc) / total
    C_app = CH**2 * Css / ((CH + Csc) * total)
    assert abs(wa * tau_app - 1) < 1e-3
    assert abs(2 * ha / C_app - 1) < 1e-4
    w_far = 1e3 / tau
    Csc_read = strip(Y(w_far), w_far).imag / w_far
    rows.append((f0, wp, height, high / low, Csc_read, wa, ha))
rows = np.array(rows)


# ---------- extraction from the simulated spectra ----------
def extract(peak_w, peak_height):
    tau = 1 / peak_w
    plateau = 2 * peak_height / tau
    slope, intercept = np.polyfit(tau * 1e6, plateau * 1e3, 1)
    e = -slope * 1e6 / intercept
    return VT * intercept * 1e-3 / (q * e), e


N_read, e_read = extract(rows[:, 1], rows[:, 2])
psi_read = VT + q * eps * ND / (2 * rows[:, 4]**2)
ns_read = ND * np.exp(-psi_read / VT)
c_read = np.mean((rows[:, 1] - e_read) / ns_read)
depth_read = VT * np.log(c_read * Nc / e_read)
assert abs(N_read / N - 1) < 5e-3
assert abs(e_read / (c * n1) - 1) < 5e-3
assert abs(c_read / c - 1) < 1e-2
assert abs(depth_read - depth) < 1e-3
N_raw = extract(rows[:, 5], rows[:, 6])[0]
bump = np.array([1.01, 1.0, 1.0])
N_height = extract(rows[:, 1], rows[:, 2] * bump)[0]
N_freq = extract(rows[:, 1] * bump, rows[:, 2])[0]

# largest peak over bias
best = minimize_scalar(lambda p: -find_peak(corrected_loss(p))[1] * 1e6,
                       bounds=(0.10, 0.20), method="bounded",
                       options={"xatol": 1e-6})
C_max = -2 * best.fun / 1e6
assert abs(C_max / (qN / (4 * VT)) - 1) < 1e-4
assert abs(best.x - VT * np.log(ND / n1)) < 2e-4

# ---------- time-domain check and size of neglected effects ----------
psi = 0.15
f0, Css, tau = level(psi)
Csc = depletion_capacitance(psi)
ns = ND * np.exp(-psi / VT)
w = 1 / tau
G_small = strip(driven_admittance(psi, w, 5e-4), w).real / w
G_large = strip(driven_admittance(psi, w, 1e-2), w).real / w
assert abs(G_small / (Css / 2) - 1) < 2e-3

Y = cell_admittance(psi)
raw_at_peak = Y(w).real / w
w_false, h_false = find_peak(lambda v: Y(v).real / v, 6e5, 2e7)
assert abs(w_false * Rs * Csc - 1) < 0.15

# patches with a Gaussian spread of band bending
spread = 0.025
nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()
_, C_patch, tau_patch = level(psi + spread * nodes)


def patch_loss(v):
    x = v * tau_patch
    return np.sum(weights * C_patch * x / (1 + x * x))


w_patch, h_patch = find_peak(patch_loss)
p_low = brentq(lambda v: patch_loss(v) - h_patch / 2, w_patch / 300, w_patch)
p_high = brentq(lambda v: patch_loss(v) - h_patch / 2, w_patch, w_patch * 300)
assert p_high / p_low > (2 + np.sqrt(3))**2

# electrons lost from the states to the solution
leak = 0.01 / tau
y_leak, u_leak = steady(psi, leak)
assert np.max(np.abs(flow(y_leak, u_leak, leak)[1:])) * tau < 1e-6
leak_current = qN * leak * y_leak[1]
w_low = 0.1 / tau
leak_ratio = (strip(cell_admittance(psi, leak)(w_low), w_low).real
              / strip(Y(w_low), w_low).real)
assert 1.5 < leak_ratio < 2.5

hole_ratio = (ni**2 / ns + ni**2 / n1) / (ns + n1)
width = np.sqrt(2 * eps * psi / (q * ND))
R_transport = quad(lambda x: np.exp(psi * (1 - x / width)**2 / VT)
                   / (q * mobility * ND), 0, width)[0]
transport_ratio = R_transport * Css / tau
assert hole_ratio < 1e-3 and transport_ratio < 1e-3


def full_charge(p):
    v = p / VT
    return np.sqrt(2 * q * eps * ND * VT * (np.exp(-v) + v - 1))


C_full = (full_charge(psi + 1e-5) - full_charge(psi - 1e-5)) / 2e-5
assert abs(C_full / Csc - 1) < 0.02
field = full_charge(psi) / eps
drift = np.exp(depth * q / const.k * (1 / T - 1 / (T + 1))) - 1

# ---------- printed numbers ----------
print(f"Inputs: T = {T:.0f} K, VT = {VT*1e3:.3f} mV")
print(f"relative permittivity = {eps*100/const.epsilon_0:.1f}")
print(f"donors = {ND:.1e} cm^-3, Nc = {Nc:.1e} cm^-3")
print(f"N = {N:.2e} cm^-2, Ec-Et = {depth:.3f} eV")
print(f"c = {c:.1e} cm^3/s, n1 = {n1:.3e} cm^-3")
print(f"emission rate e = c n1 = {c*n1:.4e} 1/s")
print(f"CH = {CH*1e6:.1f} uF/cm2, Rs = {Rs:.1f} ohm cm2")
print("Corrected simulated spectra, one block per band bending:")
for p, r in zip(biases, rows):
    print(f"psi={p:.2f} V: f0={r[0]:.4f}, peak at {r[1]/2/np.pi/1e3:.3f} kHz")
    print(f"  tau={1e6/r[1]:.3f} us, (Gp/w)max={r[2]*1e9:.3f} nF/cm2")
    print(f"  Css={2*r[2]*1e9:.3f} nF/cm2, Csc={r[4]*1e9:.2f} nF/cm2")
    print(f"  plateau Css/tau={2*r[2]*r[1]*1e3:.4f} mS/cm2")
print(f"half-height frequency ratio = {rows[1,3]:.3f}")
print(f"Extracted N = {N_read:.4e} cm^-2")
print(f"Extracted e = {e_read:.4e} 1/s")
print(f"Extracted c = {c_read:.4e} cm^3/s")
print(f"Extracted Ec-Et = {depth_read:.4f} eV")
print(f"largest Css over bias = {C_max*1e9:.3f} nF/cm2")
print(f"  reached at psi = {best.x:.4f} V")
print(f"N with CH left in = {N_raw:.4e} cm^-2")
print(f"N if height at 0.12 V reads 1% high: {100*(N_height/N_read-1):+.2f} %")
print(f"N if frequency at 0.12 V reads 1% high: {100*(N_freq/N_read-1):+.2f} %")
print("Neglected or removed effects, at psi = 0.15 V:")
print(f"raw G/w at w=1/tau, Rs and CH in: {raw_at_peak*1e9:.3f} nF/cm2")
print(f"false Rs peak: {w_false/2/np.pi/1e3:.1f} kHz, {h_false*1e9:.2f} nF/cm2")
print(f"time-domain Gp/w, 0.5 mV drive: {G_small*1e9:.3f} nF/cm2")
print(f"time-domain Gp/w, 10 mV drive: {G_large*1e9:.3f} nF/cm2")
print(f"band-bending spread (std. dev.) = {spread*1e3:.0f} mV:")
print(f"  peak height / uniform height = {h_patch/(Css/2):.3f}")
print(f"  half-height frequency ratio = {p_high/p_low:.1f}")
print(f"leak rate 0.01/tau: current = {leak_current*1e6:.2f} uA/cm2")
print(f"  Gp at w=0.1/tau rises by factor {leak_ratio:.3f}")
print(f"hole/electron exchange rate (equal c) = {hole_ratio:.1e}")
print(f"transport/capture resistance (constant mobility) = {transport_ratio:.1e}")
print(f"full/depletion Csc = {C_full/Csc:.4f}")
print(f"surface field = {field/1e6:.4f} MV/cm, ND/Nc = {ND/Nc:.1e}")
print(f"e rises per kelvin (fixed c, Nc) by {100*drift:.2f} %")
print(f"c changes by factor {np.exp(0.005/VT):.3f} for 5 mV error in psi")
print("OK")
```

Output:

```
Inputs: T = 300 K, VT = 25.852 mV
relative permittivity = 11.7
donors = 1.0e+16 cm^-3, Nc = 2.8e+19 cm^-3
N = 1.00e+11 cm^-2, Ec-Et = 0.350 eV
c = 1.0e-09 cm^3/s, n1 = 3.693e+13 cm^-3
emission rate e = c n1 = 3.6933e+04 1/s
CH = 10.0 uF/cm2, Rs = 5.0 ohm cm2
Corrected simulated spectra, one block per band bending:
psi=0.12 V: f0=0.7230, peak at 21.221 kHz
  tau=7.500 us, (Gp/w)max=62.058 nF/cm2
  Css=124.116 nF/cm2, Csc=93.89 nF/cm2
  plateau Css/tau=16.5491 mS/cm2
psi=0.15 V: f0=0.4499, peak at 10.686 kHz
  tau=14.894 us, (Gp/w)max=76.691 nF/cm2
  Css=153.383 nF/cm2, Csc=81.76 nF/cm2
  plateau Css/tau=10.2982 mS/cm2
psi=0.18 V: f0=0.2040, peak at 7.385 kHz
  tau=21.552 us, (Gp/w)max=50.319 nF/cm2
  Css=100.637 nF/cm2, Csc=73.37 nF/cm2
  plateau Css/tau=4.6694 mS/cm2
half-height frequency ratio = 13.928
Extracted N = 1.0000e+11 cm^-2
Extracted e = 3.6933e+04 1/s
Extracted c = 9.9999e-10 cm^3/s
Extracted Ec-Et = 0.3500 eV
largest Css over bias = 154.937 nF/cm2
  reached at psi = 0.1448 V
N with CH left in = 9.7056e+10 cm^-2
N if height at 0.12 V reads 1% high: +0.60 %
N if frequency at 0.12 V reads 1% high: +0.37 %
Neglected or removed effects, at psi = 0.15 V:
raw G/w at w=1/tau, Rs and CH in: 80.125 nF/cm2
false Rs peak: 365.5 kHz, 40.73 nF/cm2
time-domain Gp/w, 0.5 mV drive: 76.690 nF/cm2
time-domain Gp/w, 10 mV drive: 75.931 nF/cm2
band-bending spread (std. dev.) = 25 mV:
  peak height / uniform height = 0.785
  half-height frequency ratio = 17.5
leak rate 0.01/tau: current = 4.79 uA/cm2
  Gp at w=0.1/tau rises by factor 2.010
hole/electron exchange rate (equal c) = 9.0e-08
transport/capture resistance (constant mobility) = 2.9e-06
full/depletion Csc = 0.9967
surface field = 0.0196 MV/cm, ND/Nc = 3.6e-04
e rises per kelvin (fixed c, Nc) by 4.60 %
c changes by factor 1.213 for 5 mV error in psi
OK
```
